# The Heisenberg exchange of the half-filled Hubbard model, derived twice

## First derivation: eliminating the states with moved charge

### What symmetry and dimensions already fix

Put two electrons on two sites, let each electron hop between the sites with amplitude of size $t$, and let two electrons on the same site repel with energy $U$. If $U$ is much larger than $|t|$, the low-lying states have one electron on each site. What remains free is the direction of the two spins, and the low-energy Hamiltonian $h$ must be an operator on two spins 1/2.

Hopping and repulsion do not single out any direction in spin space, so $h$ is unchanged when both spins are rotated together. Two spins 1/2 combine into one singlet and one triplet. A rotation-invariant operator cannot mix the two, because they have different total spin, and it has the same value on all three triplet states. It is therefore fixed by two numbers, the singlet energy and the triplet energy. The operator $a+b\,\mathbf S_1\cdot\mathbf S_2$ also contains two numbers. With $\hbar=1$,

$$
\mathbf S_1\cdot\mathbf S_2=\tfrac12\left[S(S+1)-\tfrac34-\tfrac34\right]
=\begin{cases}-\tfrac34,& S=0,\\ +\tfrac14,& S=1,\end{cases}
$$

so $a$ and $b$ can reproduce any pair of energies, and the form is general.

The Pauli principle fixes one of the numbers. If both spins point up, neither electron can hop, since the other site already holds an up electron. The energy is then zero for every $t$, and by rotation invariance it is zero for the whole triplet. Hence $a+b/4=0$, and $h=b(\mathbf S_1\cdot\mathbf S_2-\tfrac14)$.

Dimensions restrict $b$. It is an energy made from $t$ and $U$, so $b=U f(t/U)$, and $f(0)=0$ because without hopping the spins do not affect the energy. The sign of $t$ can be reversed by changing the sign of the orbital on site 2, which alters no energy, so $f$ is even. If $f$ has a power series in $t/U$, which excludes a term in $|t|/U$ and is borne out below by the vanishing of the first-order operator, its first possible term is quadratic:

$$
h=\kappa\,\frac{t^2}{U}\left(\mathbf S_1\cdot\mathbf S_2-\tfrac14\right).
$$

What remains to be found is the pure number $\kappa$, and whether a lattice of many sites gives a sum of such terms. The answers are $\kappa=4$ and yes.

### The model and its states without hopping

The one-band Hubbard Hamiltonian is $H=T+UD$ with

$$
T=-t\sum_{\langle ij\rangle}\left(K_{ij}+K_{ji}\right),\qquad
K_{ij}=\sum_s c^\dagger_{is}c_{js},\qquad
D=\sum_i n_{i\uparrow}n_{i\downarrow}. \tag{1}
$$

The operator $c^\dagger_{is}$ creates an electron of spin $s$ on site $i$, and $n_{is}=c^\dagger_{is}c_{is}$ counts such electrons. Thus $K_{ij}$ moves one electron from $j$ to $i$ and keeps its spin, while $D$ counts the doubly occupied sites. Each bond $\langle ij\rangle$ appears once in the sum. The hopping $t$ is real, $U$ is positive, and there are $N$ electrons on $N$ sites, which is half filling. The operators obey $c_{is}c^\dagger_{js'}+c^\dagger_{js'}c_{is}=\delta_{ij}\delta_{ss'}$, and two creation or two annihilation operators anticommute.

At $t=0$ the energy is $UD$. At half filling there are as many empty sites as doubly occupied ones, so $D=0$ means one electron on every site. Each spin can point up or down, which gives $2^N$ states of energy zero. All other states cost at least $U$. Let $P$ project on the states with $D=0$, and let $Q=1-P$.

Because the $2^N$ states are degenerate, perturbation theory has to provide an operator that acts among them, whose eigenvectors then select the right combinations. To first order this operator is $PTP$. It vanishes: a hop between two singly occupied sites either is blocked or leaves one site doubly occupied and the other empty. The first effect of hopping is of second order.

### An equation for the singly occupied part

Write an eigenstate as $\psi=P\psi+Q\psi$ and project $H\psi=E\psi$ on the two spaces. Since $D$ is diagonal it does not connect them, so $PHQ=PTQ$ and $QHP=QTP$. Moreover $PHP=PTP+U\,PDP=0$. The two projections are

$$
PTQ\,\psi=E\,P\psi,\qquad QTP\,\psi+QHQ\,\psi=E\,Q\psi .
$$

The second equation gives $Q\psi$ in terms of $P\psi$:

$$
Q\psi=(E-QHQ)^{-1}\,QTP\,\psi .
$$

The inverse is taken within the $Q$ space. It exists for the levels of interest if $t$ is small enough, because at $t=0$ these levels lie at $E=0$ and the eigenvalues of $QHQ$ at $U$ or higher, and on a given cluster a small $t$ shifts them only slightly. Inserting $Q\psi$ in the first equation gives

$$
F(E)\,P\psi=E\,P\psi,\qquad F(E)=PTQ\,(E-QHQ)^{-1}\,QTP . \tag{2}
$$

No approximation has been made so far. The price of removing $Q\psi$ is that the operator $F$ depends on the energy being sought.

To find the leading term, split $E-QHQ=A+B$ with $A=-U\,QDQ$ and $B=E-QTQ$. The identity

$$
(A+B)^{-1}=A^{-1}-A^{-1}B\,(A+B)^{-1}
$$

is confirmed by multiplying from the right with $A+B$, which gives $1=A^{-1}(A+B)-A^{-1}B$. For a given finite cluster $A^{-1}$ is of order $1/U$. Equation (2) contains two further factors $T$, so $F$ and hence $E$ are of order $t^2/U$. Then $B$ is of order $t$, and the second term of the identity is smaller than the first by a factor of order $t/U$. Keeping the first term,

$$
H_{\rm eff}=-\,PTQ\,\frac{1}{UD}\,QTP=-\frac1U\,PT^2P . \tag{3}
$$

The last step uses two facts. One hop out of a singly occupied state creates one doubly occupied site, so $D=1$ between the two factors $T$. And $PTQTP=PT(1-P)TP=PT^2P$, because $PTP=0$. The minus sign is that of every second-order shift of a level caused by states above it.

### Which pairs of hops survive

After $K_{ij}$ has acted on a singly occupied state, site $i$ holds two electrons, site $j$ none, and every other site one. The second hop must return the system to the $P$ space. It therefore has to take an electron away from $i$ and put one on $j$, which is the work of $K_{ji}$. Every other hop leaves a doubly occupied or an empty site behind. With $(-t)^2=t^2$,

$$
PT^2P=t^2\sum_{\langle ij\rangle}P\left(K_{ji}K_{ij}+K_{ij}K_{ji}\right)P . \tag{4}
$$

The two terms belong to the two possible directions of the first hop. Here the many-site problem becomes a sum over bonds.

### From hops to spins

Written out, the first product is

$$
K_{ji}K_{ij}=\sum_{ss'}c^\dagger_{js'}\,c_{is'}\,c^\dagger_{is}\,c_{js}.
$$

The spin $s$ belongs to the electron that goes from $j$ to $i$, and $s'$ to the one that goes back. They need not be equal, because either of the two electrons on site $i$ can make the return hop. Insert $c_{is'}c^\dagger_{is}=\delta_{ss'}-c^\dagger_{is}c_{is'}$. The Kronecker term leaves $\sum_s c^\dagger_{js}c_{js}=n_j$, the number of electrons on $j$. Hence

$$
K_{ji}K_{ij}=n_j-\sum_{ss'}c^\dagger_{js'}\,c^\dagger_{is}\,c_{is'}\,c_{js}.
$$

In the last term move $c_{js}$ to the left past $c_{is'}$ and $c^\dagger_{is}$. Both belong to another site, so each passage gives a factor $-1$, and the two factors cancel. The result is $c^\dagger_{js'}c_{js}\,c^\dagger_{is}c_{is'}$. The pair on site $j$ commutes with the pair on site $i$, since moving a pair past a pair takes four sign changes. Thus

$$
K_{ji}K_{ij}=n_j-X_{ij},\qquad
X_{ij}=\sum_{ss'}c^\dagger_{is}c_{is'}\,c^\dagger_{js'}c_{js}. \tag{5}
$$

The spin operators are $S^z_i=\tfrac12(n_{i\uparrow}-n_{i\downarrow})$, $S^+_i=c^\dagger_{i\uparrow}c_{i\downarrow}$ and $S^-_i=c^\dagger_{i\downarrow}c_{i\uparrow}$. The four terms of $X_{ij}$ are

$$
X_{ij}=n_{i\uparrow}n_{j\uparrow}+n_{i\downarrow}n_{j\downarrow}+S^+_iS^-_j+S^-_iS^+_j .
$$

For the first two terms, add the products

$$
S^z_iS^z_j=\tfrac14(n_{i\uparrow}-n_{i\downarrow})(n_{j\uparrow}-n_{j\downarrow}),\qquad
\tfrac14n_in_j=\tfrac14(n_{i\uparrow}+n_{i\downarrow})(n_{j\uparrow}+n_{j\downarrow}).
$$

The mixed terms cancel and the equal-spin terms double, so the sum is $\tfrac12(n_{i\uparrow}n_{j\uparrow}+n_{i\downarrow}n_{j\downarrow})$. Therefore these two terms of $X_{ij}$ equal $2S^z_iS^z_j+\tfrac12n_in_j$. For the other two, $S^\pm=S^x\pm iS^y$ gives $S^+_iS^-_j+S^-_iS^+_j=2(S^x_iS^x_j+S^y_iS^y_j)$. Together,

$$
X_{ij}=2\,\mathbf S_i\cdot\mathbf S_j+\tfrac12\,n_in_j . \tag{6}
$$

On singly occupied states $n_i=n_j=1$, and $K_{ji}K_{ij}=1-\tfrac12-2\mathbf S_i\cdot\mathbf S_j=\tfrac12-2\mathbf S_i\cdot\mathbf S_j$. This does not change when $i$ and $j$ are interchanged, so the other direction gives the same, and the bond contributes $1-4\mathbf S_i\cdot\mathbf S_j$ to (4). Equation (3) becomes

$$
H_{\rm eff}=-\frac{t^2}{U}\sum_{\langle ij\rangle}\left(1-4\,\mathbf S_i\cdot\mathbf S_j\right)
=J\sum_{\langle ij\rangle}\left(\mathbf S_i\cdot\mathbf S_j-\tfrac14\right),\qquad J=\frac{4t^2}{U}. \tag{7}
$$

The number left open by symmetry is $\kappa=4$. One factor 2 comes from the two directions of the first hop. The other is the factor in front of $\mathbf S_i\cdot\mathbf S_j$ in (6).

On singly occupied sites $X_{ij}=\tfrac12+2\mathbf S_i\cdot\mathbf S_j$ is $+1$ for the triplet and $-1$ for the singlet, so it interchanges the two spins. The two terms of $1-X_{ij}$ correspond to the return of the same electron and of the other one. In the triplet they cancel, and in the singlet they add. The spins do not act on each other by a magnetic force. The singlet permits a brief excursion that is closed to all three triplet states, including the one with $S^z=0$, where the two amplitudes cancel, and this lowers the singlet energy.

### The first correction

The next term of (2) follows by using the identity for the inverse once more. It is $-A^{-1}BA^{-1}$ between the two outer hops. With $A^{-1}=-1/U$ and $B\to-QTQ$ it becomes

$$
H_3=\frac{1}{U^2}\,PTQTQTP .
$$

On a triangle three hops can return to a singly occupied state, so this term is not obviously zero. For real $t$ it vanishes. Consider the exchange of particles and holes,

$$
c_{i\uparrow}\to c^\dagger_{i\downarrow},\qquad c_{i\downarrow}\to-c^\dagger_{i\uparrow}.
$$

It preserves the anticommutators. It sends $c^\dagger_{i\uparrow}c_{j\uparrow}$ to $c_{i\downarrow}c^\dagger_{j\downarrow}=-c^\dagger_{j\downarrow}c_{i\downarrow}$, and acts likewise on the other spin, so $T\to-T$. It sends $n_{i\uparrow}$ to $1-n_{i\downarrow}$ and $n_{i\downarrow}$ to $1-n_{i\uparrow}$, so $D$ becomes $D$ plus the number of sites minus the number of electrons, which is $D$ at half filling. The spins stay as they are: $S^+_i\to c_{i\downarrow}(-c^\dagger_{i\uparrow})=S^+_i$, and $S^z_i\to\tfrac12(n_{i\uparrow}-n_{i\downarrow})=S^z_i$.

Under this exchange $F(E)$ turns into the same operator with $-t$ in place of $t$. But $F(E)$ acts on singly occupied states, where every operator can be written with spin operators, and these do not change. Hence $F(E)$ is even in $t$ at each $E$, and so are the energies. The correction to (7) begins at order $t^4/U^3$, on any lattice with real hopping.
 
## Second derivation: rotating the Hamiltonian

### What is taken over

The Hamiltonian is $H=T+UD$, where $T=-t\sum_{\langle ij\rangle}(K_{ij}+K_{ji})$, $K_{ij}$ moves an electron from site $j$ to site $i$ without changing its spin, and $D$ counts doubly occupied sites. There is one electron per site, $t$ is real and $U>0$. The operator $P$ projects on the states with every site singly occupied. Elimination of all other states gave $H_{\rm eff}=J\sum_{\langle ij\rangle}(\mathbf S_i\cdot\mathbf S_j-\tfrac14)$ with $J=4t^2/U$ and corrections of order $t^4/U^3$. Two facts are used again: a hop out of a singly occupied state creates one doubly occupied and one empty site, and a second hop undoes this if it runs along the same bond in the reverse direction.

### Sorting the hops by their cost

The new route changes the basis instead of removing states. It looks for a unitary transformation, close to the identity, after which the Hamiltonian no longer connects states of different $D$ to first order in $t$. This is the Schrieffer-Wolff transformation.

A hop changes the number of doubly occupied sites by $+1$, $0$ or $-1$. Accordingly $T=T_++T_0+T_-$. The raising part can be written out. An electron of spin $s$ leaves a site where it was alone and arrives at a site that holds an electron of the opposite spin $\bar s$:

$$
T_+=-t\sum_{(i,j)}\sum_s n_{i\bar s}\,c^\dagger_{is}c_{js}\,(1-n_{j\bar s}),\qquad T_-=T_+^\dagger ,
$$

where $(i,j)$ runs over each bond in both directions. The rest of $T$ is $T_0$, which moves a doubly occupied or an empty site without changing their number. Since $T_\pm$ changes $D$ by $\pm1$,

$$
[UD,T_+]=U\,T_+,\qquad [UD,T_-]=-U\,T_- . \tag{8}
$$

### The transformation

Let $R$ be anti-Hermitian, $R^\dagger=-R$, so that $e^R$ is unitary, and let $H'=e^RHe^{-R}$. To expand $H'$, put $G(\lambda)=e^{\lambda R}He^{-\lambda R}$. Then $dG/d\lambda=[R,G]$, and the Taylor series at $\lambda=0$, taken at $\lambda=1$, is

$$
H'=H+[R,H]+\tfrac12[R,[R,H]]+\dots
$$

If $R$ is of order $t/U$, the terms of order $t$ in $H'$ are $T+[R,UD]$. The unwanted ones, $T_++T_-$, disappear if $[R,UD]=-(T_++T_-)$. From (8), $[T_+,UD]=-UT_+$ and $[T_-,UD]=+UT_-$, so the choice

$$
R=\frac{1}{U}\left(T_+-T_-\right) \tag{9}
$$

does this. It is anti-Hermitian because $T_+^\dagger=T_-$.

The terms of order $t^2/U$ come from two places. One is $[R,T]=[R,T_0]+[R,T_++T_-]$. The other is $\tfrac12[R,[R,UD]]=-\tfrac12[R,T_++T_-]$. Together they are

$$
[R,T_0]+\tfrac12[R,T_++T_-].
$$

For the second commutator, $[T_+,T_+]$ and $[T_-,T_-]$ vanish, and

$$
[T_+-T_-,\,T_++T_-]=[T_+,T_-]-[T_-,T_+]=2[T_+,T_-].
$$

The transformed Hamiltonian is therefore

$$
H'=UD+T_0+\frac1U[T_+,T_-]+[R,T_0]+O\!\left(\frac{t^3}{U^2}\right). \tag{10}
$$

Now restrict it to singly occupied states. There $D=0$. The term $T_0$ gives zero, because these states have no doubly occupied or empty site to move. The term $[R,T_0]$ changes $D$ by $\pm1$ and has no matrix elements within the $P$ space. It does couple that space to the others, with strength of order $t^2/U$ across an energy $U$, which shifts the low levels by an amount of order $(t^2/U)^2/U=t^4/U^3$. In the remaining commutator $T_-P=0$, since $D$ cannot fall below zero. What is left is

$$
PH'P=-\frac1U\,P\,T_-T_+\,P . \tag{11}
$$

The terms of order $t^3/U^2$ within the $P$ space vanish for real $t$. The exchange of particles and holes reverses the sign of $T_+$, $T_0$ and $T_-$, hence of every product of three of them, but leaves unchanged any operator on the singly occupied states.

### Reading the bond energy from two states

The product $T_-T_+$ in (11) goes out and back along one bond, so $PH'P$ is a sum of bond operators $h_{ij}$. Each acts on two spins and is invariant under their common rotation. Two energies determine it, and these can be found from the states themselves, without the operator algebra of the first derivation.

Call the two sites 1 and 2. The other sites do not matter for the signs, because each hop contains one creation and one annihilation operator and passes the operators of other sites without a net change of sign. The triplet state $c^\dagger_{1\uparrow}c^\dagger_{2\uparrow}|0\rangle$ is blocked by the Pauli principle, so the triplet energy is zero. The normalized singlet is

$$
|s\rangle=\frac{1}{\sqrt2}\left(c^\dagger_{1\uparrow}c^\dagger_{2\downarrow}-c^\dagger_{1\downarrow}c^\dagger_{2\uparrow}\right)|0\rangle .
$$

Let $|d_i\rangle=c^\dagger_{i\uparrow}c^\dagger_{i\downarrow}|0\rangle$ be the state with both electrons on site $i$. A hop from 2 to 1 acts on the two parts of the singlet as

$$
c^\dagger_{1\downarrow}c_{2\downarrow}\,c^\dagger_{1\uparrow}c^\dagger_{2\downarrow}|0\rangle=-c^\dagger_{1\downarrow}c^\dagger_{1\uparrow}|0\rangle=|d_1\rangle,\qquad
c^\dagger_{1\uparrow}c_{2\uparrow}\,c^\dagger_{1\downarrow}c^\dagger_{2\uparrow}|0\rangle=-c^\dagger_{1\uparrow}c^\dagger_{1\downarrow}|0\rangle=-|d_1\rangle .
$$

The first minus sign in each equation arises when $c_2$ passes $c^\dagger_1$. The minus sign inside the singlet turns the second contribution into $+|d_1\rangle$, so the two add and $K_{12}|s\rangle=\sqrt2\,|d_1\rangle$. For a hop from 1 to 2 the annihilation operator stands next to its partner, and

$$
c^\dagger_{2\uparrow}c_{1\uparrow}\,c^\dagger_{1\uparrow}c^\dagger_{2\downarrow}|0\rangle=|d_2\rangle,\qquad
c^\dagger_{2\downarrow}c_{1\downarrow}\,c^\dagger_{1\downarrow}c^\dagger_{2\uparrow}|0\rangle=-|d_2\rangle ,
$$

so $K_{21}|s\rangle=\sqrt2\,|d_2\rangle$. Together,

$$
T|s\rangle=-\sqrt2\,t\left(|d_1\rangle+|d_2\rangle\right)=-2t\,|c\rangle,\qquad |c\rangle=\frac{|d_1\rangle+|d_2\rangle}{\sqrt2}. \tag{12}
$$

By (11) the singlet energy is minus the squared length of $T_+|s\rangle$, divided by $U$. That is $-(2t)^2/U=-J$. The operator $\tfrac14-\mathbf S_i\cdot\mathbf S_j$ equals 1 on the singlet and 0 on the triplet, so it projects on the singlet, and

$$
h_{ij}=-J\left(\tfrac14-\mathbf S_i\cdot\mathbf S_j\right)=J\left(\mathbf S_i\cdot\mathbf S_j-\tfrac14\right).
$$

The sum over bonds is the Heisenberg Hamiltonian found before. The constant $-\tfrac14$ now has a plain meaning: it sets the energy of parallel spins, which cannot hop, to zero.

### Two sites without approximation

For two sites the problem can be solved fully, which shows how good the leading order is. The states $|s\rangle$ and $|c\rangle$ form a closed block. Hopping conserves total spin and takes $|c\rangle$ back to singly occupied states, among which $|s\rangle$ is the one singlet. In this basis

$$
H=\begin{pmatrix}0&-2t\\-2t&U\end{pmatrix},\qquad E^2-UE-4t^2=0,\qquad
E_s=\frac{U-\sqrt{U^2+16t^2}}{2}.
$$

With $\sqrt{1+y}=1+\tfrac y2-\tfrac{y^2}8+\dots$ and $y=16t^2/U^2$,

$$
E_s=-\frac{4t^2}{U}+\frac{16t^4}{U^3}-\dots
$$

The triplet stays at zero, so the gap is $-E_s=J\,(1-4t^2/U^2+\dots)$.

Take round model parameters, $t=0.2$ eV and $U=4$ eV, so that $t/U=0.05$. Then $J=4\times0.04/4=0.040$ eV, which corresponds to 464 K when divided by Boltzmann's constant. The exact gap is $(\sqrt{16.64}-4)/2=0.0396$ eV, and $J$ exceeds it by 1.0 percent of the exact value. The ratio of the exact gap to $J$ is 0.963 at $t/U=0.1$, 0.877 at 0.2 and 0.618 at 0.5. The formula thus overestimates the gap more and more as the hopping grows. At $t/U=0.5$ the first correction no longer helps either, since $1-4t^2/U^2$ is zero there.

The ground state is not purely singly occupied. If its component along $|c\rangle$ is $a$ times that along $|s\rangle$, the second row of the matrix gives $-2t+Ua=E_sa$, so $a=2t/(U-E_s)\approx2t/U$. The probability of finding both electrons on one site is about $4t^2/U^2=0.0100$, and the exact value is 0.0097. The rotation gives the same admixture: to first order the original state is $e^{-R}|s\rangle\approx|s\rangle-T_+|s\rangle/U=|s\rangle+(2t/U)|c\rangle$. The spin model describes electrons that still make short excursions.

### Four sites in a ring

A ring of four sites shows whether the bonds really add. The bonds join sites 1 and 3 to sites 2 and 4, so the sum of $\mathbf S_i\cdot\mathbf S_j$ is $(\mathbf S_1+\mathbf S_3)\cdot(\mathbf S_2+\mathbf S_4)$. Let $A$ and $B$ be the total spins of the two pairs and $S$ the spin of the whole ring. The four constants $-\tfrac14$ add up to $-1$, and

$$
E=J\left\{\tfrac12\left[S(S+1)-A(A+1)-B(B+1)\right]-1\right\}.
$$

For $A=B=1$ this gives $-3J$, $-2J$ and $0$ for $S=0$, 1 and 2. If $A$ or $B$ is zero it gives $-J$, which occurs for two triplets and one singlet, hence for seven states. The sixteen levels are $-3J$ once, $-2J$ three times, $-J$ seven times and $0$ five times.

The full Hubbard ring has 70 states with four electrons. Numerical diagonalization of that matrix, at the same $t$ and $U$, gives the following lowest levels in eV.

| States | Heisenberg | Hubbard |
|---|---|---|
| 1 | −0.12000 | −0.11715 |
| 3 | −0.08000 | −0.07997 |
| 7 | −0.04000 | −0.04020 to −0.03961 |
| 5 | 0 | 0 |

The next level lies at 3.40 eV, far above the spin levels. The ground-state energy is off by 2.4 percent of its exact value, more than for two sites, and the sevenfold level is slightly split. The gap between the two lowest levels is more sensitive: it is 0.0372 eV, and $J$ exceeds it by 7.6 percent, against 1.0 percent for two sites. The five states with $S=2$ stay at zero because parallel spins cannot hop. If $t/U$ is halved from 0.01 to 0.005 at fixed $U$, the largest level error falls by a factor of 15.98, close to the $2^4=16$ expected of a $t^4/U^3$ correction.

### What each derivation assumes

Both derivations need one orbital per site, equal hopping for both spins, $|t|\ll U$ and half filling. With a missing electron, $T_0$ acts already on the lowest states. The empty site then moves with amplitude $t$, which is larger than $J$, and the spin model alone is not enough. For $U<0$ the singly occupied states are no longer the lowest at $t=0$.

Both also use real $t$ to exclude a third-order term. If the hopping carries a phase, the factors $e^{i\varphi}$ and $e^{-i\varphi}$ of a hop and its reverse cancel, and $J=4|t|^2/U$ survives. Around a triangle the phases need not cancel. For a phase of $\pi/6$ per bond, numerical diagonalization of $PTQTQTP/U^2$, with $Q=1-P$, gives eigenvalues of size up to $10.4\,|t|^3/U^2$. With real hopping they vanish.

The derivations differ in how they treat the energy and the size of the system. Elimination starts from an exact equation and requires little about the excited states: they must lie well above the levels sought, and the cost of the first hop must be known. But its operator contains the total energy $E$. For the ground state the size of $E$ grows roughly in proportion to the number of sites. On a large enough lattice it is therefore not small compared with $U$, and the estimate that justified dropping it holds for a cluster of fixed size.

The rotation avoids this. Its generator (9) is a sum of bond terms, and terms on bonds without a common site commute. Each commutator therefore yields operators on connected groups of bonds, whose strength does not depend on the size of the lattice. The expansion is thus in $t/U$, without a factor that grows with the number of sites. The coefficients do depend on the lattice, and they tend to be larger where sites have more neighbours or lie on four-site loops. At $t/U=0.05$ the Heisenberg ground-state energy is off by about 1 percent for rings of six and eight sites and for the infinite chain, by 2.4 percent for the ring of four, and by 6.5 percent for eight sites in two groups of four with every site bonded to all sites of the other group. This does not prove that the series converges, but it explains why the leading term can be used for a large lattice. In return, the simple form of $R$ relies on every doubly occupied site costing the same $U$. If the costs differ, each kind of hop needs its own denominator.

Spin rotation enters differently too. The operator algebra of the first derivation yields the product $\mathbf S_i\cdot\mathbf S_j$ as an outcome. The second derivation takes the invariance as given, and in exchange it needs one matrix element, $2t$.

Numerical values quoted here were computed with a short program.
